Why the Mermin-Wagner Theorem Does Not Forbid Ferroelectric Monolayers

Take a flat sheet of cells on a square lattice, each carrying an electric dipole of fixed length in the plane. Neighbours at angles θ and θ′ have energy -J cos(θ-θ′), with J > 0. All dipoles point right. What does it cost to reverse a patch?

Suppose first that each dipole can point only right or left. Reversing a block of ℓ × ℓ cells spoils the 4ℓ bonds on its edge, each at a cost 2J, so the price is 8Jℓ. A larger patch costs more.

Now let the dipoles turn freely. For slow turning, J(1-cos Δθ) ≈ J(Δθ)²/2, and the energy per cell is J|∇θ|²/2, with lengths in cells. Reverse a disc of radius r and let the angle relax to zero at radius R as θ = π ln(R/ρ)/ln(R/r). The cost is

(J/2) ∫ᵣᴿ [π/(ρ ln(R/r))]² 2πρ dρ = π³J/ln(R/r).

This tends to zero as R grows. Both sheets are two-dimensional. What separates them is whether a reversal can be spread out through intermediate directions of equal energy.

**The belief and its appeal**

The belief runs: the Mermin-Wagner theorem forbids long-range order in two dimensions at any nonzero temperature; a monolayer is two-dimensional; so a monolayer cannot be ferroelectric. The in-plane case makes it tempting, because a polarization vector in a plane looks like something that can turn continuously.

The theorem has two further premises: the broken symmetry must be continuous, and the forces must be sufficiently short-ranged. A crystal prefers certain directions. Polarization can pass through the others, but at a cost, so rotating it by an arbitrary angle relative to the lattice is not a symmetry.

A free layer can also turn as a whole and carry its polarization along. Local rotations of the lattice do not destroy the order in a flat harmonic crystal. They are gradients of the displacement, so a wave of wavevector q contributes to their variance in proportion to q² × T/q², and the sum over long waves stays finite.

Nor does the translational freedom of the crystal restore the prohibition. Polarization comes from a relative displacement of sublattices, or of layers in a commensurate sliding ferroelectric. Moving the whole crystal leaves that displacement unchanged.

**Where the proof stops**

Let N cells have periodic boundaries and energy

E = -J Σ_bonds cos(θᵢ-θⱼ) + (V/16) Σ(1-cos 4θᵢ) - h Σ cos θᵢ.

Here V ≥ 0 is the anisotropy and h > 0 a small aligning field energy. The anisotropy has four minima separated by barriers 2V/16 = V/8 per cell. Its second derivative is V cos 4θ. I write T for k_BT, use atomic units in the algebra, and define the order as m = ⟨cos θ⟩, with N → ∞ taken before h → 0.

For a wavevector q define

D = Σⱼ exp(iq·rⱼ) ∂/∂θⱼ,  A = Σⱼ exp(-iq·rⱼ) sin θⱼ.

The integral of D[A exp(-E/T)] over all angles vanishes by periodicity, so

T⟨DA⟩ = ⟨A DE⟩.

The phases cancel in DA = Σ cos θⱼ, whose mean is Nm. Putting D*E in place of A gives ⟨|DE|²⟩ = T⟨DD*E⟩. The Schwarz inequality |⟨A DE⟩|² ≤ ⟨|A|²⟩⟨|DE|²⟩ then yields

⟨|A|²⟩ ≥ T N²m²/⟨DD*E⟩.

In the denominator, a bond between i and j contributes 2J cos(θᵢ-θⱼ)[1-cos q·(rᵢ-rⱼ)]. There are N bonds along each axis, and the cosine of the angle difference is at most one. With k̂² = 4-2cos qₓ-2cos q_y,

⟨DD*E⟩ ≤ N(Jk̂² + hm + V⟨cos 4θ⟩) ≤ N(Jk̂² + h + V).

Summing over q gives Σ_q⟨|A|²⟩ = N²⟨sin²θ⟩, because the cross terms cancel. Also ⟨sin²θ⟩ = 1-⟨cos²θ⟩ ≤ 1-m². Therefore

1-m² ≥ m²(T/J) G(ε),  ε = (h+V)/J,

where G(ε) is the average of 1/(k̂²+ε) over the Brillouin zone. Solving for m,

m ≤ [1 + (T/J)G(ε)]^(-1/2).

To evaluate G, set a = (qₓ+q_y)/2 and b = (qₓ-q_y)/2, so that cos qₓ + cos q_y = 2 cos a cos b. Averaging 1/(4+ε-4cos a cos b) over b gives 1/√[(4+ε)²-16cos²a]. The average over a is then

G(ε) = 2K(k)/[π(4+ε)],  k = 4/(4+ε),

where K(k) = ∫₀^(π/2) da/√(1-k²cos²a).

For small ε, let κ² = 1-k² ≈ ε/2. The integrand is nearly 1/√(κ²+a²) near a = 0 and 1/sin a elsewhere. Splitting at a small δ much larger than κ gives ln(2δ/κ) + ln(2/δ) = ln(4/κ). Hence

G(ε) ≈ ln(32/ε)/(4π).

With V = 0, G diverges as h → 0 and the ceiling on m falls to zero. This is the theorem for the model. With V > 0, ε never falls below V/J, G stays finite, and the argument no longer excludes order.

**A number for a monolayer**

Take rough values in the regime of monolayer SnSe at 300 K: J = 0.10 eV and a rotation barrier of 10 meV per cell. Then V = 8 × 0.010 = 0.08 eV, T = 0.02585 eV and T/J = 0.2585. At h = 0, ε = 0.8 and G = 0.274, so

m ≤ 1/√(1 + 0.2585 × 0.274) = 0.966.

This is a ceiling, not the value of m. A Monte Carlo simulation of the same model, started along one polar direction and remaining in it, gives m = 0.953 ± 0.001 on 10 × 10 cells and 0.9544 ± 0.0002 on 40 × 40. Sixteen times the area produces no resolved loss of order.

Without anisotropy, the ceiling is 0.91 at h/J = 10⁻³, 0.63 at 10⁻³⁰ and 0.26 at 10⁻²⁸⁰. It does go to zero, but only as the inverse square root of a logarithm.

**Permission is not proof**

A finite ceiling does not establish order. Raising V at fixed T makes G fall and lifts the ceiling towards one, yet at high temperature even the most anisotropic sheet is disordered, as the last example of this section illustrates. Order needs its own argument, which can be completed when the anisotropy is so strong that only four directions remain.

Turn the axes by 45° and write each direction as (σ,τ)/√2, with σ and τ equal to ±1. Then

cos(θ-θ′) = (σσ′+ττ′)/2.

The sheet is two independent Ising models, and an unlike pair in either costs J.

Fix σ = +1 outside a large square. If the central σ is -1, a closed contour separates it from the outside. Where four contour edges meet, a fixed rule rounds the corners so that loops do not cross. Flipping every σ inside a loop of length L removes an energy JL and leaves all other bonds unchanged. For a given loop this map is one-to-one, so the loop has probability at most exp(-JL/T).

Now count loops. Follow the axis to the right from the centre to the farthest edge where the loop crosses it. If that edge lies beyond n cells, counting the central one, the loop has length at least 2n+2, so there are at most L/2-1 positions. Starting from this edge, each of the next L-2 edges has at most three choices, and the last is forced. The number of loops is therefore at most (L/2-1)3^(L-2). For L = 4, 6 and 8 this allows 9, 162 and 2187, while direct enumeration of loops that do not touch themselves finds 1, 4 and 22.

With L = 2n and x = 9exp(-2J/T), for x < 1,

P(σ = -1) ≤ (1/9) Σₙ≥₂ (n-1)xⁿ = x²/[9(1-x)²].

The bound does not depend on the size of the square. It is below 1/2 when x/(1-x) < 3/√2, that is x < 0.680, or T < 2J/ln(9/0.680) = 0.774J. With τ fixed outside in the same way, the mean polarization relative to full alignment is 1-2P, so order is proved below that temperature.

For J = 0.10 eV the limit is 898 K. It is a sufficient condition in the strong-anisotropy model, not a Curie temperature. At 300 K the bound on P is 1.7 × 10⁻⁶; a transfer-matrix calculation on a 9 × 9 square gives 1.9 × 10⁻⁷. At T = 3J the same square, despite its aligned boundary, retains a central order of only 0.003.

**Finite and weak anisotropy**

The contour proof does not cover the finite V of the example. There the evidence is the simulation and an approximate calculation. Generalize the anisotropy to (V/p²)(1-cos pθ) and describe fluctuations about one minimum by a Gaussian with stiffness Jₑ and curvature Vₑ. Let s = ⟨θ²⟩, and let d be the mean square angle difference of neighbours. The variational free energy per cell is, up to a constant,

F = F₀ - 2J exp(-d/2) - (V/p²)exp(-p²s/2) - Jₑd - Vₑs/2.

F₀ is the free energy of the Gaussian model, so ∂F₀/∂Jₑ = d and ∂F₀/∂Vₑ = s/2. These cancel the explicit derivatives of the last two terms. What remains is

δF = [J exp(-d/2)-Jₑ]δd + ½[V exp(-p²s/2)-Vₑ]δs = 0,

which gives

Jₑ = J exp(-d/2),  Vₑ = V exp(-p²s/2),  s = (T/Jₑ)G(Vₑ/Jₑ).

Averaging k̂²/(Jₑk̂²+Vₑ) over the zone and dividing by the two bonds per cell gives d = (T/2Jₑ)[1-(Vₑ/Jₑ)G(Vₑ/Jₑ)], which closes the set.

For the example, s = 0.092 rad² and m = exp(-s/2) = 0.955, within 0.001 of the larger simulation. Fluctuations reduce the anisotropy to 48% of its bare value without removing it.

For weak anisotropy, insert the logarithm for G:

Vₑ = V(Vₑ/32Jₑ)^α,  α = p²T/(8πJₑ).

If α < 1, then Vₑ is proportional to V^(1/(1-α)) and stays nonzero for any nonzero V. If α > 1, a sufficiently weak anisotropy is driven to zero when the equations are iterated from its bare value. At 300 K the fourfold α is 0.18. At T = 0.65J a sixfold term has α = 1.14, and one of bare strength 0.001J collapses, while a fourfold term of that strength survives. Within this approximation, then, discrete directions alone do not guarantee order even while the sheet is still stiff.

**A finite flake cannot settle the matter**

Set V = 0 and omit uniform rotation from the fluctuations. On L × L cells the remaining modes give s a term (T/2πJₑ) ln L, so the magnitude of the mean polarization falls as L^(-T/4πJₑ). The simulation gives 0.943 for L = 10 and 0.916 for L = 40; the Gaussian values are 0.944 and 0.916.

At V = 0, d = T/(2Jₑ), and Jₑ = J exp(-T/4Jₑ) has the solution 0.933J. The exponent is 0.2585/(4π × 0.933) = 0.0220. Falling from 0.916 to 0.5 requires ln(L/40) = ln(0.916/0.5)/0.0220 ≈ 27.5. That is some 3 × 10¹³ cells along an edge, or, at 0.43 nm per cell, more than 10 km. This is an extrapolation of the Gaussian law, but its message is plain: a strongly polarized flake would not by itself show that anisotropy is present.

**The other premise: the range of the force**

In-plane dipoles also interact through the charge -∇·P. For a sheet polarization P, a wave of physical wavevector Q carries charge of magnitude |Q·P|. A charge wave of amplitude ϱ produces the potential 2πϱ/Q in its own plane, so the energy per area, half the mean product of charge and potential, is π|Q·P|²/Q for a complex wave. (For a real cosine wave this and the elastic energy are both halved, so the stiffness is the same.) If P points along x, a small rotation gives δP = Pθ along y. With cell length a and k = Qa, the stiffness per cell gains

g k_y²/k,  g = 2πaP².

At small k this exceeds Jk² except near k_y = 0. Use the angular average of 1/(A+B sin²φ), which is 1/√[A(A+B)], and replace the zone by a disc of equal area, of radius Λ = √(4π). For V = 0,

s = (T/2πJ) ∫₀^Λ dk/√(k²+gk/J) = (T/πJ) asinh √(ΛJ/g).

This is finite. Within the harmonic approximation, unscreened dipolar forces remove the logarithm even without anisotropy. The calculation concerns fluctuations about a uniform state and does not compare that state with domain patterns.

Metal planes at distance D on each side change this. Between them the potential is C sinh[Q(D-|z|)], and the slope jump 4πϱ at the sheet fixes C = 2πϱ/[Q cosh(QD)]. The potential in the sheet is thus 2πϱ tanh(QD)/Q. At long wavelength the dipolar stiffness becomes g(D/a)k_y², the force is short-ranged, and the logarithm returns. In this harmonic calculation a restoring term such as V is then needed again to keep s finite. On a lattice the dipolar forces can themselves favour certain directions through fluctuations, an effect left out here.

**Set beside real SnSe**

With rough values of 20 uC/cm² over a thickness of 0.6 nm, g ≈ 2.2 eV, about twenty times J. Neglecting it noticeably changes the angle fluctuations. At fixed J and V, the disc calculation gives s = 0.058 rad² without dipoles and 0.018 with them. The second figure overstates the dipolar effect for two reasons. It carries the long-wave form g k_y²/k out to the zone edge, where it is too stiff: on the square lattice that form gives s = 0.020 rad², while a direct sum over point dipoles on the sites gives 0.028. It also leaves out the layer's own electrons. In a thin layer they divide the dipolar stiffness by 1+r₀Q, where r₀ is half the thickness times (εₑ-1) and εₑ is the in-plane electronic permittivity. With εₑ = 10 as a rough value, r₀ = 2.7 nm and s is about 0.041 rad². The shortest waves lie outside the thin-layer limit, but spreading the charge evenly through a dielectric slab 0.6 nm thick changes this only to 0.042. Gates at 10 nm leave the figure of 0.018 unchanged at this precision. They weaken the dipolar term appreciably only for k up to about a/D = 0.043, and since the stiffness is never below V, these waves contribute at most (T/V)k²/(4π) ≈ 5 × 10⁻⁵ rad² to s. A conducting substrate much closer than that screens more, but the change in s remains small: a single metal plane 0.3 nm away raises 0.018 only to 0.021. The disc itself is crude: on the square lattice the value without dipoles is 0.071 instead of 0.058, and the thin-layer screened value is 0.050 instead of 0.041.

Quantum motion multiplies the variance T/K of a mode of stiffness K by x coth x ≈ 1+x²/3, with x = ħω/2T and ω² = K/I, where I is the moment of inertia per cell. This adds about ħ²/(12IT) to s. For one Sn-Se pair per cell with a relative displacement of 0.03 nm, the harmonic lattice value without dipoles rises from 0.071 to 0.074 rad², or 4%. The real cell holds two such pairs, which halves the increase. With dipoles the added variance is nearly the same, so it is a larger share of the smaller s. In the model without dipolar forces, the fixed length is a more serious assumption. Let the relative length u have the energy B(1-u²)² per cell, with a central barrier B = 30 meV, and the same gradient stiffness J. The curvature at u = 1 is 8B, so the harmonic rms fluctuation of u is √[(T/J)G(8B/J)], about 21%. The length also affects the order: a Monte Carlo simulation with this energy on 32 × 32 cells at 300 K, with the two components of the polarization as variables (weight u du dθ) and without dipolar forces, gives a mean polarization, relative to full alignment at u = 1, of 0.83 if the anisotropy scales as u⁴ and 0.89 if it does not depend on u, instead of 0.95. The fixed-length model should therefore not be used to predict a Curie temperature. It also leaves out the stretching of the real cell along its polarization, which couples the dipoles to strain.

In-plane ferroelectricity has been reported in monolayer SnSe on graphene at room temperature, which is compatible with the theorem for the reason derived here. The polarization, cell size and thickness used above are of a realistic order; J and the barriers are rough model inputs, and the value m = 0.95 belongs to the fixed-length model with those inputs, not to SnSe itself.

For a sliding ferroelectric with two stable stackings of opposite polarization, the symmetry is again discrete. The contour argument carries over if the coupling between neighbouring regions is short-ranged and favours equal stacking. Unscreened repulsion between parallel out-of-plane dipoles violates that condition and needs a separate calculation. Most of the computed values are in the numerical output below.

Table of computed values

```
Stiffness J: 0.1 eV
Rotation barrier per cell: 0.01 eV
Anisotropy curvature V: 0.08 eV
Temperature: 300 K
Thermal energy: 0.025852 eV
kT/J: 0.25852
Cell length: 0.43 nm
Layer thickness: 0.6 nm
Polarization: 20 uC/cm2
G at V/J: 0.27418
Rigorous ceiling on m with anisotropy: 0.96634
Isotropic ceiling at h/J=1e-03: 0.90782
Isotropic ceiling at h/J=1e-30: 0.63342
Isotropic ceiling at h/J=1e-280: 0.26412
Field energy at 0.01 MV/cm: 0.00013849 eV
Isotropic ceiling at 0.01 MV/cm: 0.91034
Small torus m: 0.7185
Small torus ceiling: 0.91137
Gaussian angle variance: 0.091696 rad2
Gaussian m: 0.95519
Gaussian J_eff/J: 0.94249
Gaussian V_eff/V: 0.48019
MC anisotropic m, L=10: 0.95291 +/- 0.00078
MC isotropic |m|, L=10: 0.94272 +/- 0.00075
Gaussian isotropic |m|, L=10: 0.94414
MC anisotropic m, L=40: 0.95441 +/- 0.00019
MC isotropic |m|, L=40: 0.91572 +/- 0.00177
Gaussian isotropic |m|, L=40: 0.91568
MC mean cos(4 theta), L=40: 0.48759
Isotropic half-order size: 14.253 km
Contour bound on reversed spin at 300 K: 1.7297e-06
Transfer-matrix reversed spin at 300 K: 1.9101e-07
Contour proof limit kT/J: 0.77416
Contour proof limit: 898.38 K
Ising central order at kT/J=3, width 9: 0.002563
Contours of length 4, 6, 8: 1 4 22
Fourfold weak-anisotropy number at 300 K: 0.17638
Sixfold test kT/J: 0.65
Sixfold weak-anisotropy number: 1.135
Dipolar stiffness g: 2.1824 eV
Dipoles only: angle variance: 0.032327 rad2
Gate distance on each side: 10 nm
Gated variance per unit log size: 0.0018245 rad2
Continuum variance, V without dipoles: 0.057929 rad2
Continuum variance, V with dipoles: 0.018321 rad2
Continuum variance, V with gated dipoles: 0.018328 rad2
Polar displacement: 0.03 nm
Largest angular quantum: 0.029358 eV
Classical harmonic variance: 0.070881 rad2
Quantum harmonic variance: 0.074001 rad2
Central barrier per cell: 0.03 eV
Relative polarization-length rms: 0.21341
```
